# Polarizability of a particle in a hard sphere from the wall condition: a numerical check

```python
"""
Result under test: a particle of unit mass and unit charge, in the ground state
of a hard sphere of radius R, has the static dipole polarizability
    alpha = (3 + 4 pi^2) R^4 / (12 pi^4)         (atomic units).
Symbols: k = pi/R, ground state psi0 = A sin(k r)/r with A = 1/sqrt(2 pi R),
field F along z with potential energy +F z, first-order function per unit field
psi1 = cos(theta) u(r)/r, energy E(F) = E0 - alpha F^2/2 + O(F^4).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import spherical_jn

pi = np.pi


def alpha_formula(R):
    return (3 + 4 * pi**2) * R**4 / (12 * pi**4)


# ---- symbolic check of the particular, homogeneous and full solutions
r_s, R_s, A_s = sp.symbols("r R A", positive=True)
k_s = sp.pi / R_s
particular_s = -A_s / (2 * k_s) * r_s**2 * sp.cos(k_s * r_s)
regular_s = sp.sin(k_s * r_s) / (k_s * r_s) - sp.cos(k_s * r_s)


def radial_operator(f):
    return sp.diff(f, r_s, 2) - 2 * f / r_s**2 + k_s**2 * f


source_s = 2 * A_s * r_s * sp.sin(k_s * r_s)
assert sp.simplify(radial_operator(particular_s) - source_s) == 0
assert sp.simplify(radial_operator(regular_s)) == 0
C_s = -particular_s.subs(r_s, R_s) / regular_s.subs(r_s, R_s)
assert sp.simplify(C_s + A_s * R_s**2 / (2 * k_s)) == 0

# ---- worked example
R = 10.0
F = 1.0e-3
k = pi / R
A = 1 / np.sqrt(2 * pi * R)
E0 = k**2 / 2
C = -A * R**2 / (2 * k)


def u_particular(r):
    return -A / (2 * k) * r**2 * np.cos(k * r)


def u_homogeneous(r):
    return C * (np.sin(k * r) / (k * r) - np.cos(k * r))


def u_full(r):
    return u_particular(r) + u_homogeneous(r)


norm = quad(lambda r: 4 * pi * (A * np.sin(k * r))**2, 0, R)[0]
assert abs(norm - 1) < 1e-10

# ---- boundary-value problem solved by finite differences, without the formula
n_grid = 4000
h = R / n_grid
r_grid = h * np.arange(1, n_grid)
bands = np.zeros((3, n_grid - 1))
bands[0, 1:] = 1 / h**2
bands[1] = -2 / h**2 - 2 / r_grid**2 + k**2
bands[2, :-1] = 1 / h**2
u_numeric = solve_banded((1, 1), bands, 2 * A * r_grid * np.sin(k * r_grid))
u_error = np.max(np.abs(u_numeric - u_full(r_grid))) / np.max(np.abs(u_numeric))
assert u_error < 1e-5  # second-order discretization error
assert np.all(u_numeric < 0)  # density moves against the field

# ---- integrals and the two contributions to alpha, by quadrature
J1 = quad(lambda r: r**3 * np.sin(k * r) * np.cos(k * r), 0, R)[0]
J2 = quad(lambda r: np.sin(k * r)**2 / k, 0, R)[0]
J3 = quad(lambda r: r * np.sin(k * r) * np.cos(k * r), 0, R)[0]
assert np.isclose(J1, R**4 * (3 / (8 * pi**3) - 1 / (4 * pi)), rtol=1e-9)
assert np.isclose(J2, R**2 / (2 * pi), rtol=1e-9)
assert np.isclose(J3, -R**2 / (4 * pi), rtol=1e-9)


def alpha_from(u):
    integral = quad(lambda r: r * np.sin(k * r) * u(r), 0, R)[0]
    return -8 * pi / 3 * A * integral


alpha_part = alpha_from(u_particular)
alpha_hom = alpha_from(u_homogeneous)
alpha = alpha_part + alpha_hom
assert np.isclose(alpha_part, (3 - 2 * pi**2) * R**4 / (12 * pi**4), rtol=1e-9)
assert np.isclose(alpha_hom, R**4 / (2 * pi**2), rtol=1e-9)
assert alpha_part < 0
assert np.isclose(alpha, alpha_formula(R), rtol=1e-9)

# ---- field-free states of the sphere, used for both the sum over states and
# the finite-field diagonalization
L_MAX, N_RAD = 4, 16


def bessel_zeros(l, count):
    x = np.arange(0.55, 80.0, 0.1)
    y = spherical_jn(l, x)
    places = np.where(y[:-1] * y[1:] < 0)[0][:count]
    assert len(places) == count
    return np.array([brentq(lambda t: spherical_jn(l, t), x[i], x[i + 1],
                            xtol=1e-13) for i in places])


ZEROS = [bessel_zeros(l, N_RAD) for l in range(L_MAX + 1)]
nodes, weights = np.polynomial.legendre.leggauss(160)


def sphere_matrices(radius):
    """Field-free energies and the matrix of z for magnetic number zero."""
    r = radius * (nodes + 1) / 2
    w = weights * radius / 2 * r**2
    radial = []
    for l in range(L_MAX + 1):
        f = spherical_jn(l, np.outer(ZEROS[l], r / radius))
        radial.append(f / np.sqrt((f**2 @ w))[:, None])
    energies = np.concatenate([(z / radius)**2 / 2 for z in ZEROS])
    Z = np.zeros((len(energies), len(energies)))
    for l in range(L_MAX):
        angular = (l + 1) / np.sqrt((2 * l + 1) * (2 * l + 3))
        block = angular * (radial[l] * (w * r)) @ radial[l + 1].T
        a = slice(l * N_RAD, (l + 1) * N_RAD)
        b = slice((l + 1) * N_RAD, (l + 2) * N_RAD)
        Z[a, b] = block
        Z[b, a] = block.T
    return energies, Z


def ground_state(energies, Z, field):
    values, vectors = np.linalg.eigh(np.diag(energies) + field * Z)
    return values[0], vectors[:, 0]


def alpha_finite_field(radius):
    energies, Z = sphere_matrices(radius)
    f = 2e-4 * (10 / radius)**3
    e0 = ground_state(energies, Z, 0.0)[0]
    a1, a2 = [-2 * (ground_state(energies, Z, s * f)[0] - e0) / (s * f)**2
              for s in (1, 2)]
    return (4 * a1 - a2) / 3  # removes the error of order field squared


alpha_ff = alpha_finite_field(R)
R_small = 6.0
alpha_ff_small = alpha_finite_field(R_small)
assert np.isclose(alpha_ff, alpha_formula(R), rtol=1e-6)
assert np.isclose(alpha_ff_small, alpha_formula(R_small), rtol=1e-6)

energies, Z = sphere_matrices(R)
p_states = slice(N_RAD, 2 * N_RAD)
terms = 2 * Z[0, p_states]**2 / (energies[p_states] - energies[0])
alpha_sum = terms.sum()
assert np.isclose(alpha_sum, alpha_formula(R), rtol=1e-6)

# ---- bounds
gap = energies[N_RAD] - energies[0]
z2 = quad(lambda r: 4 * pi / 3 * r**2 * (A * np.sin(k * r))**2, 0, R)[0]
assert np.isclose(z2, R**2 * (1 / 9 - 1 / (6 * pi**2)), rtol=1e-9)
upper = 2 * z2 / gap
assert terms[0] < alpha < upper

# ---- response at the chosen field
E_field, vector = ground_state(energies, Z, F)
shift_full = E_field - energies[0]
shift_second = -alpha * F**2 / 2
dipole_full = -vector @ Z @ vector
dipole_linear = alpha * F
assert abs(shift_full / shift_second - 1) < 0.01  # higher orders in the field
assert abs(dipole_full / dipole_linear - 1) < 0.02

# ---- SI form: factor m q^2 / hbar^2
a0 = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
unit_alpha = const.physical_constants["atomic unit of electric polarizability"][0]
alpha_SI = alpha * unit_alpha
alpha_SI_direct = alpha_formula(R * a0) * const.m_e * const.e**2 / const.hbar**2
assert np.isclose(alpha_SI, alpha_SI_direct, rtol=1e-7)
shift_meV = shift_second * hartree / const.e * 1000

print(f"alpha / R^4 from the formula: {alpha_formula(1.0):.6f} (a.u.)")
print(f"radius R: {R:.1f} bohr")
print(f"field F: {F:.4f} a.u.")
print(f"wave number k: {k:.6f} 1/bohr")
print(f"normalization A: {A:.6f} bohr^(-1/2)")
print(f"ground energy E0: {E0:.6f} hartree")
print(f"particular solution at the wall, u_p(R): {u_particular(R):.4f} a.u.")
print(f"homogeneous coefficient C: {C:.4f} a.u.")
print(f"full u at R/2: {u_full(R / 2):.4f} a.u.")
print(f"full u at the wall (absolute): {abs(u_full(R)):.1e} a.u.")
print(f"finite-difference u, largest relative error: {u_error:.1e}")
print(f"J1: {J1:.4f} bohr^4")
print(f"J2: {J2:.4f} bohr^2")
print(f"J3: {J3:.4f} bohr^2")
print(f"alpha, particular part: {alpha_part:.4f} a.u.")
print(f"alpha, homogeneous part: {alpha_hom:.4f} a.u.")
print(f"alpha, total: {alpha:.4f} a.u.")
print(f"alpha, sum over {N_RAD} p states: {alpha_sum:.4f} a.u.")
print(f"alpha, finite-field diagonalization: {alpha_ff:.4f} a.u.")
print(f"second radius: {R_small:.1f} bohr")
print(f"alpha there, formula: {alpha_formula(R_small):.4f} a.u.")
print(f"alpha there, diagonalization: {alpha_ff_small:.4f} a.u.")
print(f"gap to the first p level: {gap:.6f} hartree")
print(f"mean z^2 in the ground state: {z2:.4f} bohr^2")
print(f"lower bound, first p level only: {terms[0]:.4f} a.u.")
print(f"upper bound, closure: {upper:.4f} a.u.")
print(f"share of the first p level: {100 * terms[0] / alpha:.2f} percent")
print(f"induced dipole, alpha F: {dipole_linear:.5f} a.u.")
print(f"induced dipole, diagonalization: {dipole_full:.5f} a.u.")
print(f"energy shift, second order: {shift_second:.5e} hartree")
print(f"energy shift, diagonalization: {shift_full:.5e} hartree")
print(f"shift ratio, full/second order: {shift_full / shift_second:.5f}")
print(f"alpha in SI: {alpha_SI:.4e} C^2 m^2 / J")
print(f"energy shift, second order: {shift_meV:.3f} meV")
print("done: every assertion held")
```

Running it gives:

```
alpha / R^4 from the formula: 0.036340 (a.u.)
radius R: 10.0 bohr
field F: 0.0010 a.u.
wave number k: 0.314159 1/bohr
normalization A: 0.126157 bohr^(-1/2)
ground energy E0: 0.049348 hartree
particular solution at the wall, u_p(R): 20.0785 a.u.
homogeneous coefficient C: -20.0785 a.u.
full u at R/2: -12.7823 a.u.
full u at the wall (absolute): 0.0e+00 a.u.
finite-difference u, largest relative error: 1.3e-07
J1: -674.8315 bohr^4
J2: 15.9155 bohr^2
J3: -7.9577 bohr^2
alpha, particular part: -143.2037 a.u.
alpha, homogeneous part: 506.6059 a.u.
alpha, total: 363.4022 a.u.
alpha, sum over 16 p states: 363.4022 a.u.
alpha, finite-field diagonalization: 363.4022 a.u.
second radius: 6.0 bohr
alpha there, formula: 47.0969 a.u.
alpha there, diagonalization: 47.0969 a.u.
gap to the first p level: 0.051606 hartree
mean z^2 in the ground state: 9.4224 bohr^2
lower bound, first p level only: 362.9739 a.u.
upper bound, closure: 365.1705 a.u.
share of the first p level: 99.88 percent
induced dipole, alpha F: 0.36340 a.u.
induced dipole, diagonalization: 0.36238 a.u.
energy shift, second order: -1.81701e-04 hartree
energy shift, diagonalization: -1.81444e-04 hartree
shift ratio, full/second order: 0.99858
alpha in SI: 5.9917e-39 C^2 m^2 / J
energy shift, second order: -4.944 meV
done: every assertion held
```
